# Extra three-omega heater temperature rise from a thin oxide film

## Problem

A metal line of width $w=30\ \mu\text{m}$ lies on an oxide film of thickness $d=200$ nm and thermal conductivity $k_f=1.3$ W/(m K). The film covers a substrate that conducts heat much better. A current $I=I_0\cos\omega t$ heats the line. The heating per length, found from the rms current and the resistance, is $P=30$ W/m.

The line temperature has a part that oscillates at $2\omega$. By how much does the film raise the amplitude of this part, in phase with the heating, compared with the same line at the same current on the bare substrate? Assume that heat crosses the film in one dimension, straight down, and that the contacts between the layers have no thermal resistance.

The frequency $2\omega$ matters because the line is also the thermometer. Its resistance follows its temperature and so contains a term in $\cos2\omega t$. Multiplied by the current, this gives

$$\cos2\omega t\,\cos\omega t=\tfrac12(\cos\omega t+\cos3\omega t),$$

and the voltage at $3\omega$ reveals the temperature oscillation.

## A tempting solution

The heating is proportional to $\cos^2\omega t$, which swings between 0 and 1. The power therefore swings between 0 and 30 W/m, that is, by $\pm15$ W/m about its middle value. The oscillating heat flux has amplitude $(15\ \text{W/m})/w$, and the temperature drop across the film is

$$\Delta T=\frac{(15\ \text{W/m})\,d}{k_f w}=0.0769\ \text{K}.$$

## Where it fails

The conduction step is sound; the power is not. A heating power found from the rms current is the mean power, whereas the argument took it for the peak. If $R$ is the resistance of the line and $L$ its length, the identity $\cos^2\omega t=\tfrac12(1+\cos2\omega t)$ gives

$$\frac{I^2R}{L}=\frac{I_0^2R}{2L}\,(1+\cos2\omega t)=P\,(1+\cos2\omega t),$$

because $I_\text{rms}^2=I_0^2/2$. The factor $\tfrac12$ is already contained in $P$. The power swings between 0 and $2P=60$ W/m, and its oscillating part has amplitude $P$, equal to the mean.

For example, a line with $L=1$ mm and $R=5\ \Omega$ needs $I_0=109.5$ mA. Then $I_0^2R/(2L)=30$ W/m is both the mean and the amplitude at $2\omega$. The tempting answer would be right if 30 W/m were the instantaneous peak.

The slip would also spoil a measurement. Suppose that the extra rise due to the film has been measured correctly, as the difference between lines with and without it. Someone who then inserted 15 W/m for the amplitude would find half the true conductivity, 0.65 W/(m K).

## Right solution

The flux entering the film has the amplitude

$$q=\frac{P}{w}=\frac{30\ \text{W/m}}{30\times10^{-6}\ \text{m}}=1.0\times10^{6}\ \text{W/m}^2 .$$

Here $w$ is the full width of the line. Let $z$ point down from the heater. If the film stores little heat, the flux is the same at every depth, and Fourier's law reads

$$-k_f\frac{dT}{dz}=q .$$

Integration from $z=0$ to $z=d$ gives

$$T(0)-T(d)=\frac{qd}{k_f}.$$

The heater temperature is therefore the temperature of the substrate surface plus this drop. Without the film, the heater has the temperature of the substrate surface itself. The substrate receives the same flux in both cases, so its own rise cancels in the difference:

$$\boxed{\Delta T_\text{film}=\frac{P\,d}{k_f\,w}}$$

The film resistance for unit area is

$$\frac{d}{k_f}=\frac{200\times10^{-9}}{1.3}=1.538\times10^{-7}\ \text{m}^2\,\text{K/W},$$

and multiplication by $q$ gives

$$\Delta T_\text{film}=0.154\ \text{K}=154\ \text{mK}.$$

This is an amplitude; the peak-to-peak swing is twice as large. The formula contains no frequency, although the rise of the substrate does depend on frequency.

## Does the substrate contribution really cancel?

The solution assumed vertical flow and negligible heat storage in the film. Both assumptions can be examined by solving the two-dimensional problem. Write the oscillating temperature as the real part of $\theta(x,z)e^{2i\omega t}$, so that the real part of $\theta$ is in phase with the heating. In a layer with conductivity $k$, volumetric heat capacity $C$ and diffusivity $D=k/C$, the heat equation becomes

$$\frac{\partial^2\theta}{\partial x^2}+\frac{\partial^2\theta}{\partial z^2}=\frac{2i\omega}{D}\,\theta .$$

For a pattern $\theta=g(z)\cos\lambda x$ across the line, this reduces to

$$g''=p^2g,\qquad p^2=\lambda^2+\frac{2i\omega}{D}.$$

In a deep substrate the solution must decay, so $g\propto e^{-p_sz}$ and the downward flux is $-k_sg'=k_sp_sg$. The ratio of surface temperature to flux is

$$Z_s=\frac{1}{k_sp_s}.$$

Now add the film. Let the flux entering its top have amplitude $F$, and let the top temperature be $ZF$. The solution with these two values at $z=0$ is

$$g=ZF\cosh p_fz-\frac{F}{k_fp_f}\sinh p_fz .$$

Its downward flux is $-k_fg'=F\cosh p_fz-k_fp_fZF\sinh p_fz$. At $z=d$ the temperature must equal $Z_s$ times the flux. Division by $F\cosh p_fd$, with $\tau=\tanh p_fd$, gives

$$Z-\frac{\tau}{k_fp_f}=Z_s-Z_sk_fp_f\tau Z .$$

Collecting the terms in $Z$,

$$Z=\frac{Z_s+\tau/(k_fp_f)}{1+Z_sk_fp_f\tau}.$$

The uniform flux $P/w$ under the line is a sum of cosine patterns, with the weight

$$F(\lambda)=\frac1\pi\int_{-w/2}^{w/2}\frac Pw\cos\lambda x\,dx=\frac P\pi S,\qquad S=\frac{\sin(\lambda w/2)}{\lambda w/2}.$$

The average of $\cos\lambda x$ over the line is also $S$. The mean heater temperature is therefore

$$\bar\theta=\frac P\pi\int_0^\infty S^2Z\,d\lambda .$$

If the film simply added $d/k_f$ to $Z_s$, the substitution $u=\lambda w/2$ would give

$$\frac P\pi\,\frac d{k_f}\,\frac2w\int_0^\infty\frac{\sin^2u}{u^2}\,du=\frac P\pi\,\frac d{k_f}\,\frac2w\,\frac\pi2=\frac{Pd}{k_fw},$$

which is the boxed result. To see what else the film does, take $|p_fd|\ll1$, so that $\tau\approx p_fd$. To first order in $d$,

$$Z\approx\left(Z_s+\frac d{k_f}\right)\left(1-Z_sk_fp_f^2d\right)\approx Z_s+\frac d{k_f}\left[1-\left(\frac{k_fp_f}{k_sp_s}\right)^2\right].$$

The last term in the bracket measures how far the cancellation fails. For steady heating $p_f=p_s=\lambda$, and it equals $(k_f/k_s)^2$. For patterns so broad that $2\omega/D$ dominates in both layers, it equals $k_fC_f/(k_sC_s)$. If both ratios are small, the film adds nearly $d/k_f$.

## Numbers for an InP wafer

Take InP near room temperature as the substrate, with the rough values $k_s=70$ W/(m K) and $C_s=1.5$ MJ/(m³ K), and take $C_f=1.6$ MJ/(m³ K) for the oxide. The two ratios are then about 0.0003 and 0.02. The full integral, with line and heating held fixed, gives these in-phase amplitudes:

| Current frequency | Bare InP | With film | Extra |
|---|---|---|---|
| 500 Hz | 0.3649 K | 0.5177 K | 0.1528 K |
| 1000 Hz | 0.3182 K | 0.4708 K | 0.1526 K |
| 5000 Hz | 0.2124 K | 0.3641 K | 0.1518 K |

The bare substrate's rise falls by more than a third over this range, while the extra rise changes by less than one percent. It lies 0.7 %, 0.8 % and 1.3 % below the simple formula.

Part of this deficit is sideways spreading at the edges of the line. On an ideal heat sink, where $Z_s=0$, the integral gives an edge loss of 0.362 % of the simple result. A direct solution on a grid of cells 20 nm wide and 10 nm high gives 0.359 %.

The remainder is about 0.3 %, 0.5 % and 1.0 %. Most of it comes from the heat-storage term. That term approaches 0.02 for patterns with $\lambda$ below about $1/\delta$, where $\delta=\sqrt{D_s/2\omega}$ is the penetration depth in InP. As the frequency rises, $\delta$ shrinks from 86 to 27 µm, and more of the patterns making up the line's heating fall in this range. The real part of the term is about $0.02/(1+\lambda^4\delta^4)$. Averaged with the weight $(w/\pi)S^2$, taking $S\approx1$, it gives $0.02\,w/(2\sqrt2\,\delta)$, or about 0.2 % at 500 Hz and 0.8 % at 5000 Hz.

## When the formula fails

**Narrow line.** If the width is comparable with the film thickness, heat spreads sideways inside the film. For $w=2d=400$ nm on an ideal heat sink, the true rise is 0.74 of the value from the formula. One-dimensional conduction needs $w\gg d$; here $w/d=150$.

**High frequency.** The film must be thin compared with its own penetration depth $\sqrt{D_f/2\omega}$, which is 8.0 µm at 1000 Hz, forty times the film thickness. The heat stored in the metal line, estimated below for 1000 Hz, must also remain a small part of the heating; this can be the stricter limit.

**Contact resistance.** Real interfaces resist heat flow, and this is the largest of the neglected effects sized here. With a rough value of $R_c=1\times10^{-8}$ m² K/W at each face of the oxide, the additional rise is

$$2R_cq=2\times10^{-8}\times1.0\times10^6=0.020\ \text{K},$$

or 13 % of the film's own contribution. The total becomes 0.174 K, provided that the rise on the bare substrate is still calculated for a perfect contact. A real line on the bare substrate would have a contact resistance of its own, which would reduce the difference between the two cases. Attributing all of the 0.174 K to the oxide would give an apparent conductivity of 1.15 instead of 1.3 W/(m K).

A second film of different thickness removes this bias. If two films have the same conductivity and the same contacts, and carry equal lines with equal heating, then for one-dimensional flow with negligible heat storage their rises differ by

$$\Delta T_2-\Delta T_1=\frac{P\,(d_2-d_1)}{k_f\,w},$$

from which $R_c$ has dropped out.

## Comparison with a real device

The given conductivity is close to that of silica, and a silica film can insulate a heater from a semiconducting wafer. The assumption that such a device breaks most clearly is that of perfect contacts, which moves the rise by about 0.02 K for the rough resistance above. Other effects are smaller for these numbers. A gold line 200 nm thick, with a rough heat capacity of 2.5 MJ/(m³ K), takes up heat at an amplitude of 0.3 % of the heating power at 1000 Hz, which lowers the in-phase extra rise by about 0.1 %. The gold also conducts heat sideways, so the flux under the line is not quite uniform and not quite the same with and without the film; for a conductivity of 200 to 300 W/(m K) this raises the extra rise by about 0.3 to 0.6 %. A convection coefficient of 10 W/(m² K), typical of large surfaces, would remove only 0.0005 %, but it does not apply to so narrow a line at this frequency. Conduction into still air carries off about 0.1 % of the heating and lowers the extra rise by a similar fraction. If the whole heater voltage of 0.548 V stood across the oxide, the field would be 0.027 MV/cm, far below the breakdown field of good silica, which is roughly 10 MV/cm. The comparison line on the bare wafer lacks the oxide's insulation. It needs a semi-insulating wafer, because a doped one could carry part of the current; on a doped wafer the bare rise has to be calculated instead. The integral above then needs care, because it assumes an infinitely long line: averaged over a heated length of 1 mm, the bare rise at 1000 Hz is lower by about 0.005 K, or 3 % of the film's contribution. The wafer was treated as infinitely deep. This is reasonable for a thickness of several hundred micrometres, since $\delta$ is 86 µm at the lowest frequency used. The numerical output below lists the values behind most of these estimates.

## Table of computed values

```
Power amplitude per length: 30.0 W/m
Film thickness: 200 nm
Film conductivity: 1.30 W/(m K)
Line width: 30 um
Heat flux: 1.000e+06 W/m^2
Film resistance d/k: 1.5385e-07 m^2 K/W
Gradient in film: 0.7692 K/um
Extra rise, simple formula: 0.1538 K = 153.8 mK
Rise if 30 W/m were the peak power: 0.0769 K
Heater length: 1.0 mm, resistance: 5.0 ohm
Current amplitude: 109.5 mA
Mean power per length: 30.000 W/m
Second-harmonic power amplitude: 30.000 W/m
Peak power per length: 60.000 W/m
InP conductivity (rough): 70 W/(m K)
InP heat capacity (rough): 1.5 MJ/(m^3 K)
Oxide heat capacity (rough): 1.6 MJ/(m^3 K)
Film on ideal sink, grid: 0.15329 K
Film on ideal sink, integral: 0.15329 K
Edge loss, grid: 0.359 %
Edge loss, integral: 0.362 %
Bare InP at 1 kHz, line sources, in phase: 0.3182 K
Current frequency 500 Hz: InP depth 86.2 um
  in phase: bare 0.3649 K, with film 0.5177 K
  extra 0.1528 K, off formula -0.70 %
Current frequency 1000 Hz: InP depth 60.9 um
  in phase: bare 0.3182 K, with film 0.4708 K
  extra 0.1526 K, off formula -0.82 %
Current frequency 5000 Hz: InP depth 27.3 um
  in phase: bare 0.2124 K, with film 0.3641 K
  extra 0.1518 K, off formula -1.34 %
Penetration depth in oxide, 1 kHz: 8.04 um
Contact resistance per face (rough): 1.0e-08 m^2 K/W
Contact rise, both faces, simple: 0.0200 K
Contact rise, both faces, layered: 0.0199 K
Contact rise / film rise: 13.0 %
Film plus contacts: 0.1738 K
Apparent conductivity with contacts: 1.150 W/(m K)
Narrow line width: 400 nm
Narrow line, true rise / simple formula: 0.740
Gold thickness: 200 nm
Gold heat capacity (rough): 2.5 MJ/(m^3 K)
Heat stored in gold / power, 1 kHz: 0.30 %
Air cooling coefficient (rough): 10 W/(m^2 K)
Air loss / power: 0.00048 %
Heater voltage amplitude: 0.548 V
Largest oxide field: 0.0274 MV/cm
```
